# Poole–Frenkel and Schottky Barrier Lowering: The Factor of Two

## Definitions and conventions

An electron has charge $-e$, with $e>0$. It sits in a trap that is neutral when full and carries charge $+e$ when empty. The surrounding insulator has permittivity $\varepsilon=\varepsilon_0\varepsilon_r$. A uniform field of magnitude $F$ acts on it, and $z$ points along the force on the electron, which is opposite to the electric field.

The zero of energy is the conduction-band edge far from the trap at zero field. The trap level lies at $-\phi$, so $\phi>0$ is the trap depth. The trap state is compact and its level is taken as fixed relative to the applied potential at its centre, $z=0$. Define

$$A=\frac{e^2}{4\pi\varepsilon}.$$

This is an energy times a length. The barrier lowering $\Delta$ is the amount by which the field reduces the least energy needed to escape classically. For the trap and for a metal contact, respectively, the coefficients are defined by

$$\Delta_{PF}=\beta_{PF}\sqrt F,\qquad \Delta_S=\beta_S\sqrt F .$$

The comparison holds $\varepsilon$ and $F$ the same in both cases. Energies are in eV and lengths in nm. A field of 1 MV/cm exerts a force of 0.1 eV/nm on the electron.

## Stage 1: escape along the force

Once the electron has left, the trap attracts it with potential energy $-A/r$. On the positive $z$ axis, where $r=z$, the applied force contributes $-eFr$, so

$$V(r)=-\frac{A}{r}-eFr .$$

The first term rises with distance and the second falls. Their slopes cancel where

$$\frac{dV}{dr}=\frac{A}{r^2}-eF=0,
\qquad r_{PF}=\sqrt{\frac{A}{eF}} .$$

The second derivative is $-2A/r^3<0$, so this is a maximum. At this point each term has the same size:

$$\frac{A}{r_{PF}}=A\sqrt{\frac{eF}{A}}=\sqrt{AeF},\qquad
eFr_{PF}=eF\sqrt{\frac{A}{eF}}=\sqrt{AeF}.$$

The top therefore lies at $-2\sqrt{AeF}$. At zero field it lay at zero, approached at infinite distance. The lowering is

$$\Delta_{PF}=2\sqrt{AeF}
=2\sqrt{\frac{e^3F}{4\pi\varepsilon}}
=\sqrt{\frac{e^3}{\pi\varepsilon}}\sqrt F .$$

**Limits.** As $F\to0$, the top moves to infinity and the lowering vanishes. The square root arises because a weaker field acts over a longer distance: $eFr_{PF}$ scales as $F\times F^{-1/2}$. In the opposite direction, the remaining barrier $\phi-\Delta_{PF}$ reaches zero when

$$2\sqrt{AeF}=\phi,\qquad eF=\frac{\phi^2}{4A}.$$

Beyond that field the formula no longer describes activated escape.

## Stage 2: all three dimensions

The electron need not leave along the axis, so a lower pass elsewhere must be ruled out. In three dimensions

$$V=-\frac{A}{r}-eFr\cos\theta,$$

where $\theta$ is the angle from the $z$ axis. Every path from the trap to a distant point crosses the sphere $r=r_{PF}$. On that sphere $\cos\theta\le1$, and hence

$$V\ge-\frac{A}{r_{PF}}-eFr_{PF}=-2\sqrt{AeF}.$$

No path can avoid reaching this energy, and the axial path needs no more. The one-dimensional result is therefore the true classical escape threshold.

The local shape agrees. At small sideways distance $\rho$ from the axis,

$$-\frac{A}{\sqrt{z^2+\rho^2}}\simeq-\frac Az+\frac{A\rho^2}{2z^3}.$$

The curvature is $+A/r_{PF}^3$ in each transverse direction and $-2A/r_{PF}^3$ along the axis: a saddle, with one way down and out.

## Stage 3: a plane metal contact

Now the electron is at distance $x$ outside a plane ideal metal, in the same insulator. It induces positive charge on the metal. Outside the metal, the potential of that charge equals that of an image $+e$ at distance $x$ behind the surface, because the electron and image potentials cancel on the plane.

Let $\rho$ be the distance along the surface from the point nearest the electron, and let $s^2=\rho^2+x^2$. The electron and the image each give a normal field $ex/(4\pi\varepsilon s^3)$ at the surface, both pointing out of the metal. The free surface charge density is $\varepsilon$ times their sum:

$$\sigma(\rho)=\frac{ex}{2\pi s^3}.$$

Its attraction on the electron has normal component

$$f=\int_0^\infty\frac{e\sigma}{4\pi\varepsilon s^2}\frac xs\,2\pi\rho\,d\rho
=Ax^2\int_0^\infty\frac{\rho\,d\rho}{(\rho^2+x^2)^3}.$$

With $q=\rho^2+x^2$ and $dq=2\rho\,d\rho$, the last integral is

$$\frac12\int_{x^2}^\infty\frac{dq}{q^3}=\frac1{4x^4},
\qquad\text{so}\qquad f=\frac{A}{4x^2}.$$

The force points toward the metal. If the energy $W$ is zero at infinity, then $dW/dx=A/(4x^2)$ and

$$W(x)=-\int_x^\infty\frac{A}{4x'^2}\,dx'=-\frac{A}{4x}.$$

Two independent charges at separation $2x$ would have energy $-A/(2x)$. The additional factor of one half appears because the image is not fixed: it retreats as the electron retreats, and the force falls faster than it would from a fixed charge.

A field that pulls the electron away from the metal adds $-eFx$. The maximum of

$$V_S(x)=-\frac{A}{4x}-eFx$$

follows from

$$\frac{A}{4x^2}=eF,\qquad
x_S=\frac12\sqrt{\frac{A}{eF}}=\frac{r_{PF}}2 .$$

There $A/(4x_S)=eFx_S=\tfrac12\sqrt{AeF}$, so

$$\Delta_S=\sqrt{AeF}
=\sqrt{\frac{e^3}{4\pi\varepsilon}}\sqrt F .$$

Comparing coefficients gives

$$\beta_{PF}=\sqrt{\frac{e^3}{\pi\varepsilon}}
=2\sqrt{\frac{e^3}{4\pi\varepsilon}}=2\beta_S .$$

The empty trap is a fixed charge with energy $-A/r$; the image gives $-A/(4x)$. The strengths differ by four, and the lowering depends on the square root of the strength. If the two processes had different effective permittivities, the ratio would be $2\sqrt{\varepsilon_S/\varepsilon_{PF}}$, which is 2 when they are equal.

## Stage 4: removing the charge

The charge of the empty trap is essential. For a trap that is neutral when empty, consider a short-range well

$$V(r)=-\phi e^{-r^2/b^2}-eFr .$$

In this stage only, $\phi$ is the depth of the well's floor, not of a quantum level. The example is a classical illustration of the barrier shape: with the numbers below and the electron mass of Stage 5, so small a well would not hold a quantum bound state.

At its outer maximum, $(2\phi r/b^2)e^{-r^2/b^2}=eF$. Eliminating the exponential gives a lowering

$$\Delta_b=eFr+\phi e^{-r^2/b^2}
=eF\left(r+\frac{b^2}{2r}\right).$$

Because $V$ is stationary in $r$ at the maximum, $d\Delta_b/d(eF)=r$. The local exponent is therefore

$$\frac{d\ln\Delta_b}{d\ln F}=\frac{eFr}{\Delta_b}
=\frac1{1+b^2/(2r^2)} .$$

It approaches 1 when the maximum lies well outside the well. For $b=0.3$ nm, $\phi=1.2$ eV and 0.5 MV/cm, the lowering is 0.040 eV. Between this field and twice this field the mean exponent is 0.92, far from the Coulomb value of one half.

## Stage 5: a plasma-charged HfO2 film

Consider a 20 nm HfO2 film on a grounded conductor, at 350 K and 0.5 MV/cm. Negative surface charge left by the plasma drives trapped electrons toward the conductor. Rough typical material parameters are a high-frequency relative permittivity of 4, a static value of 20, a trap depth of 1.2 eV and an electron mass of 0.2 free masses.

The film voltage is $0.05\ \mathrm{V/nm}\times20\ \mathrm{nm}=1$ V. The surface charge builds up slowly, so Gauss's law uses the static permittivity. Its magnitude is $\varepsilon_0(20)F=0.885\ \mu$C/cm$^2$. For the fast escape of an electron, the high-frequency value gives $A=0.360$ eV nm. Then

$$r_{PF}=\sqrt{\frac{0.360}{0.05}}\ \mathrm{nm}=2.68\ \mathrm{nm},$$

$$\Delta_{PF}=2\sqrt{0.360\times0.05}\ \mathrm{eV}=0.268\ \mathrm{eV}.$$

A numerical search over connected regions of the three-dimensional potential, on an axisymmetric grid of spacing 0.05 nm, finds the escape threshold at $-0.2683$ eV, in agreement with the sphere argument.

A contact injecting electrons needs the opposite surface polarity. At the same field magnitude its barrier top is 1.34 nm from the metal and its lowering is 0.134 eV. In engineering units

$$\beta_{PF}=0.38\ \mathrm{eV\,(MV/cm)^{-1/2}},\quad
\beta_S=0.19\ \mathrm{eV\,(MV/cm)^{-1/2}}.$$

The trap barrier falls from 1.2 to 0.932 eV. With $kT=0.03016$ eV and an unchanged prefactor, axial emission grows by $\exp(0.2683/0.03016)\simeq7300$. As leakage discharges the film, $F$ falls and this enhancement shrinks.

## Stage 6: from a barrier to a current plot

A factor of two in barrier lowering need not be a factor of two in the slope of a current plot. Let $N_D$ be the trap density, $N_+$ the density of empty traps, $N_A$ the density of negatively charged acceptors, and $n$ the free-electron density. Emission balances capture when

$$K(N_D-N_+)=nN_+,\qquad
K\propto e^{-(\phi-\Delta_{PF})/kT}.$$

The capture coefficient and the emission prefactor are taken as independent of field. Local neutrality requires $N_+=n+N_A$.

With compensation, and $n$ much smaller than both $N_A$ and $N_D-N_A$, this becomes

$$n\simeq K\frac{N_D-N_A}{N_A},\qquad
\frac{d\ln n}{d\sqrt F}=\frac{\beta_{PF}}{kT}.$$

Without acceptors, $N_+=n\ll N_D$, so

$$n^2\simeq KN_D,\qquad
\frac{d\ln n}{d\sqrt F}=\frac{\beta_{PF}}{2kT}
=\frac{\beta_S}{kT}.$$

Each emitted electron leaves another empty trap able to capture, and this halves the slope. This limit needs $N_A\ll\sqrt{KN_D}$. With a prefactor of the order of the conduction-band density of states, $\sqrt{KN_D}$ is only about $2\times10^{11}$ cm$^{-3}$ for the deep trap of Stage 5, far below the charged-defect density of a real oxide, so the halved slope is a limiting case rather than a prediction for that film.

For $N_D=10^{18}$ cm$^{-3}$, solving the full balance gives 12.6 (MV/cm)$^{-1/2}$ with $N_A=10^{17}$ cm$^{-3}$ and 6.3 (MV/cm)$^{-1/2}$ with none. The Schottky slope is also 6.3 (MV/cm)$^{-1/2}$. If the mobility is constant, $J=en\mu F$, so the trap slopes belong to $\ln(J/F)$ against $\sqrt F$; the Schottky slope belongs to $\ln J$ when electrons cross the barrier top without scattering. In a low-mobility insulator, scattering near the top makes the Schottky prefactor depend on field as well, which changes the measured slope. The trap slopes also assume a field-independent prefactor; either direction average of Stage 7 lowers them by about 10%, to 11.3 and 5.7 (MV/cm)$^{-1/2}$. A fitted slope alone cannot identify the mechanism. The balance itself describes a thick sample. Even at the Langevin capture rate an electron drifts $\varepsilon F/(eN_+)$ before recapture, about 110 nm for $N_+=10^{17}$ cm$^{-3}$, so in the 20 nm film it usually leaves first. A charging film may also violate the local neutrality assumed here.

## Stage 7: testing the assumptions

**Lattice response.** At speed $\sqrt{kT/m}$ the electron crosses $r_{PF}$ in about 16 fs, against a period of 83 fs for a representative 0.05 eV phonon. The lattice responds on the shorter scale $1/\omega\approx13$ fs, so these two numbers alone do not decide the matter. Inside the well the electron is faster: with $kT/2$ to $kT$ to spare at the top it reaches $r_{PF}$ in 7 to 8 fs, during which an undamped mode builds up only 10 to 20% of its screening, $1-\cos\omega t$. This leans toward the high-frequency permittivity, but does not prove that the lattice stays still, since an electron near the top may move more slowly. The opposite limit, static permittivity at fixed trap depth, gives a lowering of 0.12 eV. The emission factors in the two limits differ by a factor of about 140, the largest of the changes to the emission rate estimated in this stage. The uncertainty in the trap depth itself is not assessed.

**Direction of escape.** Suppose electrons leave radially in random directions. In the forward hemisphere the field component is $F\cos\theta$, so the lowering is $\Delta_{PF}\sqrt{\cos\theta}$; in the backward hemisphere take the zero-field rate. With $\alpha=\Delta_{PF}/kT$ and $\cos\theta=s^2$, the mean enhancement is

$$\frac12+\int_0^1se^{\alpha s}\,ds
=\frac12+\frac{1+(\alpha-1)e^\alpha}{\alpha^2}.$$

It tends to 1 as $\alpha\to0$. Here it is about 730, one tenth of the axial value. This changes the rate, not the threshold. It is a crude average, because real paths bend toward the saddle. For classical paths that start radially close to the charge, separating the motion in parabolic coordinates gives a lowering $\Delta_{PF}\cos(\theta/2)$ in every direction, backward ones included. The mean enhancement is then $2\int_0^1se^{\alpha s}\,ds\simeq1460$, one fifth of the axial value.

**Tunnelling.** Near its top the barrier is an inverted parabola with $m\omega^2=2A/r_{PF}^3$. At energy $\delta$ below the top, the semiclassical action in units of $\hbar$ is

$$S=\frac1\hbar\int\sqrt{2m\delta-m^2\omega^2q^2}\,dq
=\frac{\pi\delta}{\hbar\omega},$$

where $q$ is the distance from the top; the integral is half the area of an ellipse. Transmission falls as $e^{-2\pi\delta/\hbar\omega}$, while the thermal population grows as $e^{\delta/kT}$. Their product decreases below the top if $\hbar\omega<2\pi kT$. Here $\hbar\omega=0.119$ eV and $2\pi kT=0.190$ eV. A one-dimensional semiclassical integral over the full barrier gives 1.9 times the classical rate. This is a rough estimate. It leaves out reflection of the electron wave in the steep part of the Coulomb well. It leaves out the sideways zero-point motion at the saddle, where $\hbar\omega_\perp=\hbar\omega/\sqrt2=0.084$ eV; with $u=\hbar\omega_\perp/2kT$ the two transverse modes give a factor $(u/\sinh u)^2\simeq0.54$, which roughly cancels the gain. It also assumes a continuum of states just below the top, whereas with this $A$ and mass the Coulomb tail alone binds an electron by only 0.17 eV, and the excited levels of the trap lie above the barrier top at $-0.268$ eV. The two scales meet at 0.93 MV/cm; above that field, over-barrier emission is no longer a safe leading description at this temperature and mass.

**Neighbours and electrodes.** At a trap density of $10^{18}$ cm$^{-3}$ the typical spacing $s_t=N_D^{-1/3}$ is 10 nm. Randomly placed traps have their nearest neighbour closer, at about $0.55s_t$ on average. Only empty neighbours matter here, because full ones are neutral. Take the neighbours as empty and at distance $s_t$. Requiring $2r_{PF}<s_t$ gives $eF>4A/s_t^2$, or fields above 0.144 MV/cm. With the high-frequency permittivity, one charged neighbour 10 nm downstream lowers the barrier by a further 0.013 eV and raises emission by a factor of 1.5. For a neighbour at that distance this is an upper estimate: once the lattice has relaxed around a neighbour that stays charged, the static permittivity screens it and the shift is about five times smaller. For a trap at mid-film, the images in the conductor 10 nm away shift the saddle by only about $-0.0005$ eV.

**Trap charge and polarizability.** If every trap emptied, the field would change by $eN_Dd/(\varepsilon_0\times20)=0.18$ MV/cm across the film thickness $d$, or 36% of the applied field. This is a worst case, but it shows that a uniform field is not guaranteed. The field also polarizes the trapped state. With decay length $a=\hbar/\sqrt{2m\phi}=0.40$ nm, second-order perturbation theory suggests a shift of order $(eFa)^2/\phi\simeq0.0003$ eV, which is negligible here.

**High field.** The lowering would equal the trap depth at 10 MV/cm, above the rough breakdown field of 4 MV/cm. Breakdown and tunnelling therefore intervene before the classical barrier vanishes. The example operates at one eighth of the breakdown field.

## Reading the model beside a real film

The parameters describe a plausible HfO2 film, not a measured sample. At 20 nm the film is thicker than a typical transistor gate layer; in a layer a few nanometres thick, $r_{PF}$ is comparable to the thickness and an isolated bulk trap is a poor model. Defective films can also contain more traps. At 0.5 MV/cm the condition $2r_{PF}<N_D^{-1/3}$ fails above about $6\times10^{18}$ cm$^{-3}$, for traps at the typical spacing. If the neighbours are empty, their Coulomb wells then overlap and the $\sqrt F$ law for one trap loses its basis; full neighbours are neutral and have no such well. Even below that density, the uncertain lattice response can move the predicted emission by up to the factor of about 140 found above. The factor of two is firmer than the absolute rate, provided that the trap is charged when empty and both processes see the same field and permittivity. The remaining digits are in the numerical output.

## Numbers as computed

```
Fast relative permittivity: 4
Static relative permittivity: 20
Trap depth: 1.2 eV
Electron mass / free mass: 0.2
Trap density: 1e+18 cm^-3
Phonon energy: 0.05 eV
Rough breakdown field: 4 MV/cm
Applied field: 0.5 MV/cm
Temperature: 350 K
Film thickness: 20 nm
Film voltage: 1 V
Surface charge: 0.8854 uC/cm2
Thermal energy kT: 0.03016 eV
Coulomb strength A: 0.36 eV nm
PF coefficient: 0.3795 eV/(MV/cm)^0.5
Schottky coefficient: 0.1897 eV/(MV/cm)^0.5
PF saddle distance: 2.683 nm
Schottky top distance: 1.342 nm
PF lowering: 0.2683 eV
Schottky lowering: 0.1342 eV
Lowering ratio from numerical tops: 2
Flood-fill escape energy: -0.2683 eV
Remaining trap barrier: 0.9317 eV
Axial emission factor: 7306
Direction-averaged emission factor: 729.5
Average / axial emission: 0.09984
Short-range well radius: 0.3 nm
Short-range well lowering: 0.03972 eV
Short-range local field exponent: 0.9178
Acceptor density, compensated case: 1e+17 cm^-3
Schottky log slope: 6.291 (MV/cm)^-0.5
Uncompensated PF log slope: 6.291 (MV/cm)^-0.5
Compensated PF log slope: 12.58 (MV/cm)^-0.5
PF lowering with static permittivity: 0.12 eV
Fast / static emission factor: 136.7
Thermal transit time over r_PF: 16.5 fs
Phonon period: 82.7 fs
Inverted-barrier quantum: 0.1192 eV
Tunnelling-corrected / classical rate: 1.94
Field where hbar omega = 2 pi kT: 0.928 MV/cm
Mean trap spacing: 10 nm
Extra lowering by charged neighbour: 0.0127 eV
Neighbour emission factor: 1.52
Trap-to-electrode distance: 10 nm
Electrode shift of saddle energy: -0.00051 eV
Field change if all traps empty: 0.181 MV/cm
Trap decay length: 0.398 nm
Stark-shift scale: 0.00033 eV
Minimum field for separate saddles: 0.144 MV/cm
Field where PF lowering = trap depth: 10 MV/cm
Applied / breakdown field: 0.125
```
